# Breit-Rabi levels of isotropic muonium and its muon-line sum rule: a numerical check

```python
# Result under test: for isotropic muonium in a field B along z,
#   H/h = ge*B*Sz - gm*B*Iz + A*S.I   (S electron, I positive muon),
# the signed frequencies nu12 = E1-E2 and nu34 = E3-E4 add up to A at every B.
# State 1 is up-up, 3 is down-down (electron first); 2 and 4 are the upper and
# lower mixed states, which become up-down and down-up at high field.
# ge, gm: positive gyromagnetic ratios in MHz/T; A and energies/h in MHz; B in T.
import math
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, expm
from scipy.optimize import brentq, linear_sum_assignment, minimize_scalar

sx = np.array([[0, 1], [1, 0]], dtype=complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.array([[1, 0], [0, -1]], dtype=complex) / 2
one = np.eye(2)
spin = [sx, sy, sz]


def hamiltonian(tensor, ge, gm, B):
    H = ge * B * np.kron(sz, one) - gm * B * np.kron(one, sz)
    for i in range(3):
        for j in range(3):
            H = H + tensor[i, j] * np.kron(spin[i], spin[j])
    return H


def labelled(H):
    """Eigenvalues ordered by the product state each one overlaps most."""
    w, v = np.linalg.eigh(H)
    rows, cols = linear_sum_assignment(-np.abs(v) ** 2)
    return w[cols]


def lines(w):
    """nu12, nu34 from levels ordered up-up, up-down, down-up, down-down."""
    return w[0] - w[1], w[3] - w[2]


def breit_rabi(A, ge, gm, B):
    """Derived levels E1, E2, E3, E4."""
    R = math.hypot(A, (ge + gm) * B)
    d = (ge - gm) * B / 2
    return np.array([A / 4 + d, -A / 4 + R / 2, A / 4 - d, -A / 4 - R / 2])


pc = sc.physical_constants
mu_e = abs(pc['electron mag. mom.'][0])
mu_m = abs(pc['muon mag. mom.'][0])
ge = 2 * mu_e / sc.h / 1e6
gm = 2 * mu_m / sc.h / 1e6
gp, gd = ge + gm, ge - gm

# Levels and sum rule for random parameters, both signs of A
rng = np.random.default_rng(4)
worst_level = worst_sum = 0.0
for trial in range(200):
    a = rng.uniform(100, 5000) * rng.choice([-1, 1])
    g1, g2 = rng.uniform(5000, 40000), rng.uniform(50, 3000)
    b = rng.uniform(0.01, 12)
    w = labelled(hamiltonian(a * np.eye(3), g1, g2, b))
    err = np.max(np.abs(w[[0, 1, 3, 2]] - breit_rabi(a, g1, g2, b)))
    worst_level = max(worst_level, err)
    worst_sum = max(worst_sum, abs(sum(lines(w)) - a))
assert worst_level < 1e-7 and worst_sum < 1e-7

# Worked example
A, B, T = 2000.0, 1.0, 10.0
iso = A * np.eye(3)
zero_field = np.linalg.eigvalsh(hamiltonian(iso, ge, gm, 0.0))
assert np.allclose(zero_field, np.sort(breit_rabi(A, ge, gm, 0.0)), atol=1e-8)


def numeric_lines(b):
    return lines(labelled(hamiltonian(iso, ge, gm, b)))


H = hamiltonian(iso, ge, gm, B)
w = labelled(H)
E1, E2, E4, E3 = w
nu12, nu34 = lines(w)
R = math.hypot(A, gp * B)
cos2 = (1 + gp * B / R) / 2
sin2 = 1 - cos2

# Low-field slope; the quadratic term is below 0.2 percent at this field
b_low = 1e-4
assert abs(numeric_lines(b_low)[0] / (gd * b_low / 2) - 1) < 2e-3

# Turning field and field of zero frequency, searched numerically
B_turn = A * gd / (2 * gp * math.sqrt(ge * gm))
nu_turn = A / 2 * (1 - 2 * math.sqrt(ge * gm) / gp)
found = minimize_scalar(lambda b: -numeric_lines(b)[0], bounds=(0.05, 3),
                        method='bounded', options={'xatol': 1e-9})
assert abs(found.x - B_turn) < 1e-5 and abs(-found.fun - nu_turn) < 1e-6
B_zero = A * gd / (2 * ge * gm)
assert abs(brentq(lambda b: numeric_lines(b)[0], 3, 12) - B_zero) < 1e-6
high = numeric_lines(10.0)
assert high[0] < 0 and abs(abs(high[1]) - abs(high[0]) - A) < 1e-7

# Field slope of nu12 by central difference against the derivative
step = 1e-3
slope = (numeric_lines(B + step)[0] - numeric_lines(B - step)[0]) / (2 * step)
assert abs(slope - (gd - gp ** 2 * B / R) / 2) < 1e-2

# Transverse muon polarization: density-matrix evolution against four lines,
# at a low field where all four amplitudes matter and at the example field
sigma_x = 2 * np.kron(one, sx)
rho = (np.eye(4) + sigma_x) / 4
for b in (0.05, B):
    e = breit_rabi(A, ge, gm, b)
    c2 = (1 + gp * b / math.hypot(A, gp * b)) / 2
    for t in (0.00013, 0.0007, 0.0031, 0.0102):  # microseconds
        U = expm(-2j * np.pi * t * hamiltonian(iso, ge, gm, b))
        P = np.trace(U @ rho @ U.conj().T @ sigma_x).real
        wave = lambda i, j: math.cos(2 * np.pi * (e[i] - e[j]) * t)
        Q = c2 / 2 * (wave(0, 1) + wave(2, 3))
        Q += (1 - c2) / 2 * (wave(0, 3) + wave(1, 2))
        assert abs(P - Q) < 1e-8

# Axial strain: tensor A + D*(3 n n - 1)/2, with n tilted from the field
D = 2.0
strain_shift = {}
for angle in (0, 45, 90):
    q = math.radians(angle)
    n = np.array([math.sin(q), 0, math.cos(q)])
    tensor = iso + D * (3 * np.outer(n, n) - np.eye(3)) / 2
    total = sum(lines(labelled(hamiltonian(tensor, ge, gm, B))))
    tol = 1e-2 if angle == 45 else 1e-7  # tilted axis: second-order terms
    assert abs(total - tensor[2, 2]) < tol
    strain_shift[angle] = total - A

# One spin-1/2 neighbour nucleus coupled to the electron
An = 10.0


def with_neighbour(flip_flop):
    H8 = np.kron(H, one) + An * np.kron(np.kron(sz, one), sz)
    if flip_flop:
        for s in (sx, sy):
            H8 = H8 + An * np.kron(np.kron(s, one), s)
    levels = labelled(H8).reshape(4, 2)
    return [lines(levels[:, k]) for k in (0, 1)]


for k, pair in enumerate(with_neighbour(False)):
    expected = (1 - 2 * k) * An / 2 * sin2
    assert abs((pair[0] - nu12) / expected - 1) < 1e-3
    assert abs(sum(pair) - A) < 1e-7
full = with_neighbour(True)
neighbour_line = max(abs(p[0] - nu12) for p in full)
neighbour_sum = max(abs(sum(p) - A) for p in full)
assert neighbour_sum < An ** 2 / (ge * B)

# Hydrogenic 1s contact density and its response to a potential eps*r^2,
# in the radial basis r^k exp(-r), atomic units
size = 6


def moment(p):
    return math.factorial(p) / 2 ** (p + 1)


def contact(eps):
    S, K = np.zeros((size, size)), np.zeros((size, size))
    for i in range(size):
        for j in range(size):
            p = i + j
            S[i, j] = moment(p + 2)
            kinetic = moment(p + 2) - p * moment(p + 1)
            if i * j > 0:
                kinetic += i * j * moment(p)
            K[i, j] = kinetic / 2 - moment(p + 1) + eps * moment(p + 4)
    energy, vec = eigh(K, S)
    return vec[0, 0] ** 2 / (4 * np.pi)


assert abs(contact(0.0) * np.pi - 1) < 1e-7
eps = 1e-4
response = (contact(eps) - contact(-eps)) / (2 * eps * contact(0.0))
assert abs(response - 11) < 1e-2
compression = response / 12  # s part of B^2 r^2 sin^2(theta)/8 is B^2 r^2/12

# Contact coupling of free muonium with the reduced-mass 1s density
a0 = pc['Bohr radius'][0]
mass_ratio = sc.m_e / pc['muon mass'][0]
density = contact(0.0) / (a0 * (1 + mass_ratio)) ** 3
A_free = 2 * sc.mu_0 / 3 * 4 * mu_e * mu_m * density / sc.h / 1e6
dilation = (A_free / A) ** (1 / 3)
B_atomic = sc.hbar / (sc.e * a0 ** 2)
compression_shift = A * compression * (B / B_atomic) ** 2 * dilation ** 4

lifetime = 2.2  # microseconds, rough input
width = 1 / (2 * np.pi * lifetime)
polarization = math.tanh(sc.h * ge * 1e6 * B / (2 * sc.k * T))

print(f"electron gyromagnetic ratio = {ge:.2f} MHz/T")
print(f"muon gyromagnetic ratio = {gm:.4f} MHz/T")
print(f"chosen hyperfine constant A = {A:.1f} MHz")
print(f"A as an energy = {A * 1e6 * sc.h / sc.e * 1e6:.4f} micro-eV")
print(f"example field B = {B:.1f} T")
print(f"root R = {R:.3f} MHz")
for name, value in zip(("E1", "E2", "E3", "E4"), (E1, E2, E3, E4)):
    print(f"level {name}/h = {value:.3f} MHz")
print(f"nu12 = {nu12:.3f} MHz")
print(f"nu34 = {nu34:.3f} MHz")
print(f"nu12 + nu34 = {nu12 + nu34:.6f} MHz")
print(f"E1 + E3 = {E1 + E3:.3f} MHz, E2 + E4 = {E2 + E4:.3f} MHz")
print(f"nu14 = {E1 - E4:.3f} MHz, nu23 = {E2 - E3:.3f} MHz")
print(f"cos^2 zeta = {cos2:.6f}, sin^2 zeta = {sin2:.6f}")
print(f"amplitude of each muon line = {cos2 / 2:.6f}")
print(f"amplitude of each other line = {sin2 / 2:.6f}")
print(f"field slope of nu12 at B = {slope:.2f} MHz/T")
print(f"low-field slope of nu12 = {gd / 2:.2f} MHz/T")
print("field table: B (T), nu12, nu34, sum (MHz)")
for b in (0.01, 0.1, 0.5, 1.0, 5.0, 10.0):
    p, q = numeric_lines(b)
    print(f"  {b:6.2f} {p:12.3f} {q:12.3f} {p + q:12.6f}")
print(f"field of greatest nu12 = {B_turn:.5f} T")
print(f"greatest nu12 = {nu_turn:.3f} MHz")
print(f"field where nu12 vanishes = {B_zero:.4f} T")
print(f"largest sum-rule error, 200 random cases = {worst_sum:.1e} MHz")
print(f"free-muonium contact coupling = {A_free:.1f} MHz")
print(f"A / free coupling = {A / A_free:.4f}")
print(f"assumed strain anisotropy D = {D:.1f} MHz")
for angle, shift in strain_shift.items():
    print(f"  shift of sum, axis at {angle} deg = {shift:.4f} MHz")
print(f"assumed neighbour coupling = {An:.1f} MHz")
print(f"neighbour: largest shift of nu12 = {neighbour_line:.5f} MHz")
print(f"neighbour: largest shift of sum = {neighbour_sum:.1e} MHz")
print(f"compression coefficient = {compression:.5f} (atomic units)")
print(f"dilation of hydrogenic radius = {dilation:.4f}")
print(f"compression shift of A at B = {compression_shift:.1e} MHz")
print(f"muon lifetime, rough input = {lifetime:.1f} microseconds")
print(f"lifetime half-width at half-maximum = {width:.4f} MHz")
print(f"temperature = {T:.1f} K")
print(f"thermal electron polarization magnitude = {polarization:.4f}")
print("every check passed")
```

Output:

```
electron gyromagnetic ratio = 28024.95 MHz/T
muon gyromagnetic ratio = 135.5388 MHz/T
chosen hyperfine constant A = 2000.0 MHz
A as an energy = 8.2713 micro-eV
example field B = 1.0 T
root R = 28231.422 MHz
level E1/h = 14444.706 MHz
level E2/h = 13615.711 MHz
level E3/h = -13444.706 MHz
level E4/h = -14615.711 MHz
nu12 = 828.995 MHz
nu34 = 1171.005 MHz
nu12 + nu34 = 2000.000000 MHz
E1 + E3 = 1000.000 MHz, E2 + E4 = -1000.000 MHz
nu14 = 29060.417 MHz, nu23 = 27060.417 MHz
cos^2 zeta = 0.998744, sin^2 zeta = 0.001256
amplitude of each muon line = 0.499372
amplitude of each other line = 0.000628
field slope of nu12 at B = -100.16 MHz/T
low-field slope of nu12 = 13944.71 MHz/T
field table: B (T), nu12, nu34, sum (MHz)
    0.01      129.583     1870.417  2000.000000
    0.10      667.469     1332.531  2000.000000
    0.50      861.564     1138.436  2000.000000
    1.00      828.995     1171.005  2000.000000
    5.00      315.204     1684.796  2000.000000
   10.00     -358.939     2358.939  2000.000000
field of greatest nu12 = 0.50815 T
greatest nu12 = 861.582 MHz
field where nu12 vanishes = 7.3423 T
largest sum-rule error, 200 random cases = 1.1e-10 MHz
free-muonium contact coupling = 4464.2 MHz
A / free coupling = 0.4480
assumed strain anisotropy D = 2.0 MHz
  shift of sum, axis at 0 deg = 2.0000 MHz
  shift of sum, axis at 45 deg = 0.5006 MHz
  shift of sum, axis at 90 deg = -1.0000 MHz
assumed neighbour coupling = 10.0 MHz
neighbour: largest shift of nu12 = 0.00632 MHz
neighbour: largest shift of sum = 1.5e-06 MHz
compression coefficient = 0.91669 (atomic units)
dilation of hydrogenic radius = 1.3069
compression shift of A at B = 9.7e-08 MHz
muon lifetime, rough input = 2.2 microseconds
lifetime half-width at half-maximum = 0.0723 MHz
temperature = 10.0 K
thermal electron polarization magnitude = 0.0671
every check passed
```
